# Symmetrizing the density from irreducible k points in crystals with fractional translations: a numerical check

```python
"""Density from irreducible k points in a nonsymmorphic crystal.

Result under test: if n_I is the density summed over one k point per star
with star weights, the density n of the whole symmetric mesh is
    n(G) = (1/|P|) sum_R exp(-i G.t_R) n_I(R^-1 G),
while n_I itself differs from n unless it is already invariant.
{R|t_R}: r -> R r + t_R are the space-group operations, P the point group.
In fractional coordinates x -> W x + w, and G has integer components h,
so that R^-1 G has components W^T h and G.t_R = 2 pi h.w.
Coefficients N(G) = volume * n(G) are in electrons per cell.
Model: two Gaussian wells per hexagonal close-packed cell, plane waves,
independent electrons. Atomic units inside, eV and angstrom outside.
"""
import itertools
import numpy as np
from scipy import constants
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.special import expit

HARTREE = constants.value("Hartree energy in eV")
BOHR = constants.value("Bohr radius") * 1e10

# ---- model parameters (eV, angstrom) ----
a_ang, c_ang = 3.0, 5.0
depth_ev, sigma_ang = 40.0, 0.6
cutoff_ev, smear_ev = 120.0, 0.2
electrons, n_bands = 6, 16
mesh = np.array([6, 6, 4])
atoms = np.array([[0, 0, 0], [1 / 3, 2 / 3, 1 / 2]])

a, c, sigma = a_ang / BOHR, c_ang / BOHR, sigma_ang / BOHR
depth, cutoff, smear = (e / HARTREE for e in (depth_ev, cutoff_ev, smear_ev))
cell = np.array([[a, 0, 0], [-a / 2, a * np.sqrt(3) / 2, 0], [0, 0, c]])
recip = 2 * np.pi * np.linalg.inv(cell).T
volume = np.linalg.det(cell)


def near_integer(x):
    return np.allclose(x, np.round(x), atol=1e-8)


# ---- find the space group from lattice metric and atomic positions ----
metric = cell @ cell.T
trial = np.array(list(itertools.product((-1, 0, 1), repeat=9)))
trial = trial.reshape(-1, 3, 3)
keeps = np.abs(trial.transpose(0, 2, 1) @ metric @ trial - metric)
ops = []
for W in trial[keeps.max(axis=(1, 2)) < 1e-8]:
    for target in atoms:
        w = target - W @ atoms[0]
        if all(any(near_integer(W @ p + w - q) for q in atoms)
               for p in atoms):
            ops.append((W, w))
fractional = [op for op in ops if not near_integer(op[1])]
assert len(ops) == len({tuple(W.ravel()) for W, w in ops})

# ---- all G vectors that a density can contain: sphere of radius 2 Kmax ----
grid = np.array([12, 12, 20])
k_max = np.sqrt(2 * cutoff)
box = np.array(list(itertools.product(range(-7, 8), range(-7, 8),
                                      range(-11, 12))))
hs = box[np.linalg.norm(box @ recip, axis=1) <= 2 * k_max + 1e-6]
assert np.all(2 * np.abs(hs).max(axis=0) < grid)
g2 = np.sum((hs @ recip) ** 2, axis=1)
lookup = np.full(grid, -1)
lookup[tuple((hs % grid).T)] = np.arange(len(hs))


def index_of(h):
    return lookup[tuple(np.moveaxis(np.asarray(h) % grid, -1, 0))]


potential = (-depth * (2 * np.pi * sigma**2) ** 1.5 / volume
             * np.exp(-sigma**2 * g2 / 2)
             * np.exp(-2j * np.pi * hs @ atoms.T).sum(axis=1))


def solve(kappa):
    """Band energies and N(G) of each band at fractional k point kappa."""
    kinetic = np.sum(((box + kappa) @ recip) ** 2, axis=1) / 2
    inside = kinetic <= cutoff + 1e-9
    h = box[inside]
    ham = potential[index_of(h[:, None] - h[None])]
    ham = ham + np.diag(kinetic[inside])
    energy, coef = eigh(ham, subset_by_index=(0, n_bands - 1))
    wave = np.zeros((n_bands, *grid), complex)
    wave[(slice(None),) + tuple((h % grid).T)] = coef.T
    wave = np.fft.ifftn(wave, axes=(1, 2, 3)) * grid.prod()
    rho = np.fft.fftn(np.abs(wave) ** 2, axes=(1, 2, 3)) / grid.prod()
    return energy, rho[(slice(None),) + tuple((hs % grid).T)], len(h)


def symmetrize(coeff, group, sign=-1):
    """Average over the group; sign=-1 is the derived phase."""
    total = np.zeros(len(hs), complex)
    for W, w in group:
        total += np.exp(sign * 2j * np.pi * hs @ w) * coeff[index_of(hs @ W)]
    return total / len(group)


def density_at(coeff, x):
    return (np.exp(2j * np.pi * np.asarray(x) @ hs.T) @ coeff).real / volume


def rotate_k(W, kappa):
    return np.round(np.linalg.inv(W).T) @ kappa


def stars(group, time_reversal=False):
    """Orbits of mesh indices under the group."""
    left, found = set(range(len(points))), []
    while left:
        kappa = points[min(left)] / mesh
        orbit = set()
        for W, w in group:
            for s in ((1, -1) if time_reversal else (1,)):
                m = s * rotate_k(W, kappa) * mesh
                assert near_integer(m)
                m = np.round(m).astype(int) % mesh
                orbit.add(int(np.ravel_multi_index(m, mesh)))
        found.append(sorted(orbit))
        left -= orbit
    return found


# ---- reference: every point of the mesh is diagonalized ----
points = np.array(list(itertools.product(*(range(m) for m in mesh))))
solved = [solve(p / mesh) for p in points]
energies = np.array([s[0] for s in solved])
band_rho = np.array([s[1] for s in solved])
n_k = len(points)


def fermi_level(e, weight):
    def excess(mu):
        return 2 * weight @ expit((mu - e) / smear).sum(axis=1) - electrons
    return brentq(excess, -5, 5, xtol=1e-14)


mu = fermi_level(energies, np.full(n_k, 1 / n_k))
occ = expit((mu - energies) / smear)
assert occ[:, -1].max() < 1e-12
rho_k = 2 * np.einsum("kn,kng->kg", occ, band_rho)
full = rho_k.mean(axis=0)

# ---- irreducible points with star weights ----
orbits = stars(ops)
first = [s[0] for s in orbits]
weights = np.array([len(s) / n_k for s in orbits])
assert abs(weights.sum() - 1) < 1e-12
raw = weights @ rho_k[first]
sym = symmetrize(raw, ops)
norm = np.linalg.norm
scale = norm(full[g2 > 1e-9])


def rel(x, y):
    return norm(x - y) / scale


assert rel(sym, full) < 1e-9
assert rel(raw, full) > 1e-5
no_phase = rel(symmetrize(raw, ops, 0), full)
wrong_sign = rel(symmetrize(raw, ops, 1), full)
assert min(no_phase, wrong_sign) > 1e-2
# projector property and orthogonal decomposition
assert rel(symmetrize(sym, ops), sym) < 1e-9
assert abs(norm(raw)**2 - norm(full)**2 - norm(raw - full)**2) < 1e-8
# the density at the zone centre alone already has the full symmetry
assert rel(symmetrize(rho_k[0], ops), rho_k[0]) < 1e-9

# other representatives: another raw density, the same final density
raw_other = weights @ rho_k[[s[-1] for s in orbits]]
assert rel(raw_other, raw) > 1e-5
assert rel(symmetrize(raw_other, ops), full) < 1e-9

# stars enlarged by time reversal, average over proper rotations only
proper = [op for op in ops if np.linalg.det(op[0]) > 0]
orbits_t = stars(proper, time_reversal=True)
raw_t = sum(len(s) / n_k * rho_k[s[0]] for s in orbits_t)
assert len(orbits_t) < len(stars(proper))
assert rel(symmetrize(raw_t, proper), full) < 1e-9

# ---- rotation law for the density of one general k point ----
def density_of_k(kappa):
    e, rho, _ = solve(kappa)
    return 2 * expit((mu - e) / smear) @ rho


general = np.array([0.11, 0.23, 0.17])
rho_general = density_of_k(general)
xs = np.random.default_rng(1).random((8, 3))
law_error = 0.0
for W, w in ops:
    image = density_at(density_of_k(rotate_k(W, general)), xs @ W.T + w)
    law_error = max(law_error,
                    np.abs(image - density_at(rho_general, xs)).max())
assert law_error < 1e-9
assert rel(density_of_k(-general), rho_general) < 1e-9
assert rel(symmetrize(rho_general, ops), rho_general) > 1e-4

# ---- invariant quantities and Hartree energy ----
mu_irr = fermi_level(energies[first], weights)
band_full = 2 * np.sum(occ * energies) / n_k
band_irr = 2 * weights @ np.sum(occ[first] * energies[first], axis=1)
pot_full = np.vdot(potential, full).real
pot_raw = np.vdot(potential, raw).real
assert abs(mu_irr - mu) < 1e-9 and abs(band_irr - band_full) < 1e-9
assert abs(pot_raw - pot_full) < 1e-9
origin = index_of([0, 0, 0])
assert abs(raw[origin] - electrons) < 1e-8


def hartree(coeff):
    keep = g2 > 1e-9
    return 2 * np.pi / volume * np.sum(np.abs(coeff[keep])**2 / g2[keep])


eh_full, eh_raw = hartree(full), hartree(raw)
eh_diff = hartree(raw - full)
assert eh_diff > 0 and abs(eh_raw - eh_full - eh_diff) < 1e-9

# ---- coefficients forbidden by phases of operations that keep G ----
phase_sum = np.zeros(len(hs), complex)
for W, w in ops:
    same = np.all(hs @ W == hs, axis=1)
    phase_sum += same * np.exp(-2j * np.pi * hs @ w)
forbidden = np.abs(phase_sum) < 1e-9
assert forbidden.any() and np.abs(full[forbidden]).max() < 1e-9
worst = np.flatnonzero(forbidden)[np.argmax(np.abs(raw[forbidden]))]
assert abs(raw[worst]) > 1e-6

# ---- one coefficient followed term by term ----
h0 = np.array([1, 0, 0])
terms = {}
for W, w in ops:
    terms.setdefault(tuple(int(v) for v in h0 @ W), []).append(
        np.exp(-2j * np.pi * h0 @ w))
assert all(np.ptp(np.real(p)) + np.ptp(np.imag(p)) < 1e-9
           for p in terms.values())
assert len({len(p) for p in terms.values()}) == 1
term_mean = np.mean([p[0] * raw[index_of(h)] for h, p in terms.items()])
assert abs(term_mean - full[index_of(h0)]) < 1e-9

# ---- two points related by a sixfold screw operation ----
screw = next(op for op in ops
             if np.linalg.det(op[0]) > 0 and np.trace(op[0]) == 2)
x0 = np.array([0.15, 0.05, 0.10])
x1 = screw[0] @ x0 + screw[1]
images = np.array([W @ x0 + w for W, w in ops])
assert abs(density_at(raw, images).mean() - density_at(full, x0)) < 1e-9
assert abs(density_at(full, x1) - density_at(full, x0)) < 1e-9

# ---- a shifted hexagonal mesh breaks the symmetry ----
shift = np.array([0.5, 0.5, 0.0])
moved = rotate_k(screw[0], shift / mesh) * mesh - shift
assert not near_integer(moved)
shifted = np.mean([density_of_k((p + shift) / mesh) for p in points], axis=0)
shift_defect = rel(symmetrize(shifted, ops), shifted)
assert shift_defect > 1e-7


def cplx(z):
    return f"{round(z.real, 5) + 0.0:+.5f} {round(z.imag, 5) + 0.0:+.5f}i"


def ints(h):
    return "(" + ",".join(str(int(v)) for v in h) + ")"


def vec(x):
    return "(" + ", ".join(f"{v:.4f}" for v in x) + ")"


per_ang3 = 1 / BOHR**3
print(f"lattice a, c: {a_ang}, {c_ang} angstrom")
print(f"cell volume: {volume * BOHR**3:.3f} angstrom^3")
print(f"well depth: {depth_ev} eV, width sigma: {sigma_ang} angstrom")
print(f"cutoff: {cutoff_ev} eV, smearing: {smear_ev} eV")
print(f"electrons per cell: {electrons}")
print(f"plane waves at zone centre: {solved[0][2]}")
print(f"density coefficients: {len(hs)}")
print("second atom, fractional:", vec(atoms[1]))
print(f"operations: {len(ops)}, with fraction: {len(fractional)}")
print(f"mesh {ints(mesh)}: {n_k} points, {len(orbits)} irreducible")
print("star sizes:", *[len(s) for s in orbits])
print(f"Fermi level: {mu * HARTREE:.4f} eV")
print(f"band energy, full mesh: {band_full * HARTREE:.5f} eV")
print(f"band energy, irreducible: {band_irr * HARTREE:.5f} eV")
print(f"potential energy, full: {pot_full * HARTREE:.5f} eV")
print(f"potential energy, raw: {pot_raw * HARTREE:.5f} eV")
print("relative density errors (norm without G=0, no unit):")
print(f"  raw irreducible: {rel(raw, full):.3e}")
print(f"  symmetrized: {rel(sym, full):.1e}")
print(f"  phases omitted: {no_phase:.3e}")
print(f"  phase sign reversed: {wrong_sign:.3e}")
print(f"  raw, other representatives: {rel(raw_other, full):.3e}")
print(f"shifted mesh, change by symmetrizing: {shift_defect:.3e}")
print(f"N(G) for h={ints(h0)}, electrons per cell:")
print(f"  operations per star member: {len(next(iter(terms.values())))}")
for h, p in terms.items():
    print(f"  {ints(h)} phase {cplx(p[0])}")
    print(f"    raw N {cplx(raw[index_of(h)])}")
print(f"  mean of phase*raw: {cplx(term_mean)}")
print(f"  full mesh: {cplx(full[index_of(h0)])}")
print(f"forbidden h={ints(hs[worst])}, electrons per cell:")
print(f"  raw |N|: {abs(raw[worst]):.3e}")
print(f"  full |N|: {abs(full[worst]):.1e}")
print("screw matrix W rows:", *[ints(r) for r in screw[0]])
print("screw translation w:", vec(screw[1]))
print("point x:", vec(x0))
print("image x':", vec(x1))
print("density, electrons/angstrom^3:")
print(f"  raw at x: {density_at(raw, x0) * per_ang3:.6f}")
print(f"  raw at x': {density_at(raw, x1) * per_ang3:.6f}")
print(f"  full at x and x': {density_at(full, x0) * per_ang3:.6f}")
print(f"Hartree energy, full: {eh_full * HARTREE:.6f} eV")
print(f"Hartree energy, raw: {eh_raw * HARTREE:.6f} eV")
print(f"Hartree energy of difference: {eh_diff * HARTREE:.3e} eV")
print("all good")
```

Printed output:

```
lattice a, c: 3.0, 5.0 angstrom
cell volume: 38.971 angstrom^3
well depth: 40.0 eV, width sigma: 0.6 angstrom
cutoff: 120.0 eV, smearing: 0.2 eV
electrons per cell: 6
plane waves at zone centre: 123
density coefficients: 953
second atom, fractional: (0.3333, 0.6667, 0.5000)
operations: 24, with fraction: 12
mesh (6,6,4): 144 points, 21 irreducible
star sizes: 1 2 1 6 12 6 6 12 6 3 6 3 6 12 6 12 24 12 2 4 2
Fermi level: 2.6666 eV
band energy, full mesh: -25.43223 eV
band energy, irreducible: -25.43223 eV
potential energy, full: -85.90104 eV
potential energy, raw: -85.90104 eV
relative density errors (norm without G=0, no unit):
  raw irreducible: 8.586e-02
  symmetrized: 1.7e-15
  phases omitted: 5.426e-01
  phase sign reversed: 7.662e-01
  raw, other representatives: 4.918e-02
shifted mesh, change by symmetrizing: 4.783e-03
N(G) for h=(1,0,0), electrons per cell:
  operations per star member: 4
  (-1,0,0) phase -0.50000 -0.86603i
    raw N +0.48695 +0.84343i
  (-1,1,0) phase +1.00000 +0.00000i
    raw N +0.51126 -0.88552i
  (0,-1,0) phase +1.00000 +0.00000i
    raw N +0.39971 -0.69232i
  (0,1,0) phase -0.50000 -0.86603i
    raw N +0.39971 +0.69232i
  (1,-1,0) phase -0.50000 -0.86603i
    raw N +0.51126 +0.88552i
  (1,0,0) phase +1.00000 +0.00000i
    raw N +0.48695 -0.84343i
  mean of phase*raw: +0.46597 -0.80709i
  full mesh: +0.46597 -0.80709i
forbidden h=(0,0,-1), electrons per cell:
  raw |N|: 2.281e-02
  full |N|: 9.7e-17
screw matrix W rows: (0,1,0) (-1,1,0) (0,0,1)
screw translation w: (0.3333, 0.6667, 0.5000)
point x: (0.1500, 0.0500, 0.1000)
image x': (0.3833, 0.5667, 0.6000)
density, electrons/angstrom^3:
  raw at x: 0.471903
  raw at x': 0.479312
  full at x and x': 0.482263
Hartree energy, full: 11.821021 eV
Hartree energy, raw: 11.909691 eV
Hartree energy of difference: 8.867e-02 eV
all good
```
